# Donor-acceptor pair luminescence: line energies, lattice shells and decay in time, part 1

(Sections cited here and not found follow in the second part.)

## First half: photon energy, lattice shells and recombination rate

A zincblende semiconductor contains shallow donors and shallow acceptors. After a short excitation at low temperature every donor holds an electron and every acceptor holds a hole; both are then neutral, written $D^0$ and $A^0$. An electron on a donor can recombine with a hole on an acceptor at distance $r$ and emit a photon, which leaves the ions $D^+$ and $A^-$. The problem is to find the photon energies, the distances that the lattice allows, and the way the light fades and changes colour.

The band edges are isotropic and parabolic, and $E_g$ is the gap. Static charges interact through the static dielectric constant $\varepsilon_s$, so two unit charges have the energy $\pm C/r$ with

$$C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_s}.$$

$E_d$ and $E_a$ are the binding energies of an isolated donor and an isolated acceptor. For the donor, the trial function $e^{-r/a_D}$ turns the equation with potential $-C/r$ into

$$-\frac{\hbar^2}{2m^*}\left(\frac1{a_D^2}-\frac{2}{a_Dr}\right)-\frac Cr=-E_d .$$

The terms in $1/r$ cancel if $a_D=\hbar^2/(m^*C)$, and the constant then gives $E_d=\hbar^2/(2m^*a_D^2)=C/(2a_D)$. The acceptor is given the same form, with its radius fixed by its binding energy: $a_A=C/(2E_a)$.

The example uses rough typical values for ZnSe with nitrogen acceptors on the Se site: $E_g=2.820$ eV, $E_a=110$ meV, $\varepsilon_s=9.0$, $m^*=0.16$ electron masses and lattice constant $a_0=0.567$ nm. They give $C=160.0$ meV nm, $a_D=2.977$ nm, $E_d=160.0/(2\times2.977)=26.9$ meV and $a_A=160.0/(2\times110)=0.727$ nm.

### (a) What is the energy of the zero-phonon photon from a pair at distance $r$, and when does the result fail?

**Solution.** Take as zero the energy of the crystal with a full valence band and with the two ions infinitely far apart. In the final state the ions stand at distance $r$ and attract each other:

$$E_f=-\frac Cr .$$

In the initial state there are also an electron and a hole. Creating them at the band edges costs $E_g$. With kinetic energies $T_e,T_h$,

$$H_i=E_g+T_e+T_h-\frac{C}{r_{eD}}-\frac{C}{r_{hA}}+\left[\frac{C}{r_{eA}}+\frac{C}{r_{hD}}-\frac{C}{r_{eh}}-\frac Cr\right].$$

The terms before the bracket describe an isolated donor and an isolated acceptor, with ground energy $E_g-E_d-E_a$. The bracket is the interaction of two neutral objects. Call its total effect $\delta(r)$. Then

$$h\nu=E_i-E_f=E_g-E_d-E_a+\frac Cr+\delta(r).$$

The Coulomb term is positive because the attraction lowers the final state, and the photon carries away that energy.

To see how small $\delta$ is, average the bracket over the unperturbed 1s clouds. The donor cloud has density $n(s)=e^{-2s/a_D}/(\pi a_D^3)$. Charge inside radius $r$ acts as if at the centre, and each outer shell contributes its charge over its own radius, so

$$\left\langle\frac1{r_{eA}}\right\rangle=\frac1r\int_0^r4\pi s^2n\,ds+\int_r^\infty4\pi s\,n\,ds .$$

The two terms are

$$\frac1r-e^{-2r/a_D}\left(\frac1r+\frac2{a_D}+\frac{2r}{a_D^2}\right)\quad\text{and}\quad e^{-2r/a_D}\left(\frac{2r}{a_D^2}+\frac1{a_D}\right),$$

and their sum is

$$\left\langle\frac1{r_{eA}}\right\rangle=\frac1r-e^{-2r/a_D}\left(\frac1r+\frac1{a_D}\right).$$

The average of $1/r_{hD}$ has the same form with $a_A$. That of $1/r_{eh}$ also tends to $1/r$ with exponentially small corrections, because both clouds are spherical. The four terms of the bracket therefore cancel at large $r$ in first order. In second order the leading coupling is between two induced dipoles. It varies as $1/r^3$, and its square gives a van der Waals energy proportional to $-1/r^6$. Hence, when $r$ exceeds the larger Bohr radius $a_D$,

$$\boxed{h\nu(r)\simeq E_g-E_d-E_a+\frac{e^2}{4\pi\varepsilon_0\varepsilon_s r}}$$

A zero-phonon line connects two states in each of which the lattice has relaxed around the charges present. This is why the ions interact through the static constant.

The size of $\delta$ was also found by diagonalizing $H_i$ in products of Gaussian electron and hole functions on both sites. The hole had a scalar mass that reproduces $E_a$. This leaves out the degenerate valence band and the short-range potential of the impurity atoms, and the basis is finite. At $r=3.908$, 5.953 and 8.930 nm the photon energy above $E_g-E_d-E_a$ came out as 40.91, 26.89 and 17.92 meV, while $C/r$ is 40.94, 26.88 and 17.92 meV. The basis has only s and p functions, so the last digit is not converged. A larger basis whose functions depend on the electron-hole distance lowers the first value by about 0.08 meV, to 40.82 meV, and the second by about 0.03 meV, to 26.86 meV, so that $\delta$ is slightly negative at both distances. Within this model the Coulomb law is thus good to better than 1% of $C/r$ at these distances.

At small $r$ the formula must fail. The pair's ground state cannot lie above the energy $E_g-C/r$ of a free electron and a free hole far from the two ions. So $h\nu=E_i+C/r\le E_g$. The formula would exceed $E_g$ for $r<C/(E_d+E_a)=160.0/136.9=1.17$ nm. This is only an outer bound, and the formula degrades earlier: in the scalar-mass model $\delta$ is about $-0.7$ meV (1.3% of $C/r$) at $r=a_D$ and about $-15$ meV (14% of $C/r$) at 1.5 nm.

### (b) Which distances occur, how many sites belong to each, and how far apart are the lines?

**Solution.** There are two cases. In type I pairs both impurities sit on the same sublattice, as for nitrogen and chlorine, both on Se sites. In type II pairs they sit on opposite sublattices, as for nitrogen on Se and aluminium on Zn.

*Type I.* The separations are sums of the face-centred cubic vectors $\frac{a_0}2(0,1,1)$, $\frac{a_0}2(1,0,1)$, $\frac{a_0}2(1,1,0)$ with integer weights $u,v,w$. They equal $\frac{a_0}2(n_1,n_2,n_3)$ with $n_1=v+w$, $n_2=u+w$, $n_3=u+v$, whose sum $2(u+v+w)$ is even. Conversely, if $\sum n_i=2s$ is even, then $u=s-n_1$, $v=s-n_2$, $w=s-n_3$ are integers. So all integer triples with even sum occur, and no others.

Since $n_i^2$ and $n_i$ have the same parity, $\sum n_i^2$ is even exactly when $\sum n_i$ is. Put $\sum n_i^2=2m$:

$$r^2=\frac{a_0^2}4\,2m=\frac m2a_0^2,\qquad \text{number of sites}=r_3(2m),$$

where $r_3(n)$ counts the integer triples, signs and order included, whose squares add up to $n$.

Some shells are empty. Squares leave remainder 0, 1 or 4 on division by 8, and three such remainders never add up to 7. So no number $8n+7$ is a sum of three squares. If a sum of three squares is divisible by 4, all three terms are even, since squares leave remainder 0 or 1 on division by 4. One may then divide by 4 and repeat the argument. Hence no number $4^i(8n+7)$ is a sum of three squares. The three-square theorem of number theory, used here without proof, says that all other positive integers are. Because $2m$ is even, $i\ge1$; with $i=j+1$ the missing shells are

$$m=2\cdot4^{\,j}(8n+7),\qquad j,n=0,1,2,\dots$$

Direct enumeration of lattice points up to $m=130$ was used as a test and gives this list: 14, 30, 46, 56, 62, 78, 94, 110, 120, 126.

*Type II.* The other sublattice is shifted by $\frac{a_0}4(1,1,1)$, so the separations are $\frac{a_0}4(x_1,x_2,x_3)$ with $x_i=2n_i+1$ odd. Odd squares leave remainder 1 on division by 8, so $\sum x_i^2$ leaves remainder 3 and can be written $8m-5$ with $m=1,2,\dots$:

$$r^2=\frac{a_0^2}{16}(8m-5)=\left(\frac m2-\frac5{16}\right)a_0^2 .$$

A number with remainder 3 is odd and not of the form $8n+7$, so by the same theorem every shell is occupied. Three remainders from 0, 1, 4 add up to 3 modulo 8 only as $1+1+1$, so every triple counted by $r_3(8m-5)$ is odd. The lattice admits only those with $\sum x_i=2\sum n_i+3$, which leaves remainder 3 on division by 4 because $\sum n_i$ is even. Reversing all signs turns remainder 3 into remainder 1. Exactly half of the triples are therefore allowed, and the shell has $r_3(8m-5)/2$ sites.

*Spacing.* Between shells with consecutive $m$, $r^2$ grows by $a_0^2/2$; across a gap of type I it grows by twice as much. For small steps $2r\,\Delta r=a_0^2/2$, so

$$|\Delta h\nu|=\frac C{r^2}\Delta r=\frac{Ca_0^2}{4r^3}.$$

The distant-pair limit is $E_\infty=E_g-E_d-E_a=2.6831$ eV. Around the gap at $m=94$ the lines are:

| type, $m$ | sites | $r$ (nm) | $h\nu$ (eV) |
|---|---|---|---|
| I, 93 | 144 | 3.866 | 2.72451 |
| I, 94 | 0 | – | – |
| I, 95 | 48 | 3.908 | 2.72407 |
| I, 96 | 8 | 3.928 | 2.72385 |
| II, 94 | 108 | 3.874 | 2.72442 |
| II, 95 | 144 | 3.895 | 2.72420 |

The last digits serve for differences; the absolute positions carry the uncertainty of the inputs, several meV. Both types are given the same $E_d$ here, although two chemical donors differ somewhat. Lines 95 and 96 of type I are 0.214 meV apart. For an assumed line width of 0.1 meV, neighbouring lines of similar strength merge roughly where the spacing equals the width, at $r=[160.0\times0.567^2/(4\times0.1)]^{1/3}=5.05$ nm. The gaps and the uneven site numbers leave some structure at larger distances too, and they let a measured series be assigned to a type and to values of $m$.

### (c) How does the recombination rate depend on $r$?

**Solution.** *Emission into photon modes.* Let the medium have refractive index $n$ and volume $V$. A mode has vector potential $A_0(\hat a\,e^{i\mathbf k\cdot\mathbf r}+\text{h.c.})$. One photon raises the mean square electric field by $2\omega^2A_0^2$, and half of its energy is electric: $\frac12\varepsilon_0n^2V\,2\omega^2A_0^2=\frac12\hbar\omega$. So $A_0^2=\hbar/(2\varepsilon_0n^2\omega V)$. With the coupling $(e/m_0)\mathbf A\cdot\mathbf p$, where $m_0$ is the free electron mass, the golden rule gives

$$W=\frac{2\pi}\hbar\frac{e^2}{m_0^2}\frac{\hbar}{2\varepsilon_0n^2\omega V}\sum_{\mathbf k,\lambda}|\boldsymbol\epsilon_\lambda\cdot\mathbf P|^2\,\delta(\hbar\omega_k-\hbar\omega).$$

The two polarizations give $|\mathbf P|^2-|\hat{\mathbf k}\cdot\mathbf P|^2$, whose integral over directions is $\frac{8\pi}3|\mathbf P|^2$. With $k=n\omega/c$ the remaining factor is $\frac{V}{8\pi^3}\frac{n^2\omega^2}{c^2}\frac{n}{\hbar c}$, and

$$W=\frac{n\omega e^2|\mathbf P|^2}{3\pi\varepsilon_0\hbar m_0^2c^3}.$$

*Band part.* If the envelopes vary slowly over a unit cell, $\mathbf P=\mathbf p_{cv}S(r)$, where $S$ is the overlap of the two envelopes. The acceptor radius is close to $a_0$, so this is a rough approximation on the acceptor side. The envelopes are those of isolated impurities; part (g) estimates what the attraction between electron and hole adds. The conduction state $|S\uparrow\rangle$ couples to the valence orbital $|i\uparrow\rangle$, $i=x,y,z$, with strength $P_0$. Summed over the four valence states with $j=3/2$, the strength is $P_0^2\sum_i\langle i\uparrow|\Pi|i\uparrow\rangle$, where $\Pi$ projects on these states. The trace of $\Pi$ is 4, and time reversal gives each spin half of it. The sum is $2P_0^2$, and the average over the four possible hole states is $P_0^2/2$. With the Kane energy $E_P=2P_0^2/m_0$ this is $m_0E_P/4$. Using $e^2/(4\pi\varepsilon_0\hbar c)=\alpha_f$, the rate at $S=1$ is

$$W_0=\frac{\alpha_f\,n\,\omega E_P}{3m_0c^2}.$$

For $n=2.7$, $E_P=24$ eV and $\hbar\omega=E_g-E_a=2.71$ eV, $W_0=1.27\times10^9\ \mathrm{s^{-1}}$.

Using this average as the rate of every pair assumes that the hole spins relax faster than the pairs recombine; the average is the same for both electron spins. Of the eight spin states of an electron and a hole, five are dark and three emit at 8/3 of the average rate. Without spin relaxation the decay found in the second half would be markedly slower.

*Overlap.* Put $\alpha=1/a_D$ and $\beta=1/a_A$. The Fourier transform of $e^{-\alpha r}/r$ is $4\pi/(k^2+\alpha^2)$; applying $-\partial/\partial\alpha$ gives $8\pi\alpha/(k^2+\alpha^2)^2$ for $e^{-\alpha r}$. With the normalization $(\alpha^3/\pi)^{1/2}$,

$$S(r)=64\pi(\alpha\beta)^{5/2}\int\frac{d^3k}{(2\pi)^3}\frac{e^{i\mathbf k\cdot\mathbf r}}{(k^2+\alpha^2)^2(k^2+\beta^2)^2}.$$

Let $X=k^2+\alpha^2$, $Y=k^2+\beta^2$ and $\Delta=\beta^2-\alpha^2=Y-X$. Since $1/(XY)=(1/X-1/Y)/\Delta$,

$$\frac1{X^2Y^2}=\frac1{\Delta^2}\left[\frac1{X^2}+\frac1{Y^2}-\frac2\Delta\left(\frac1X-\frac1Y\right)\right].$$

From the transforms above, $1/X$ belongs to $e^{-\alpha r}/(4\pi r)$ and $1/X^2$ to $e^{-\alpha r}/(8\pi\alpha)$. Therefore

$$S(r)=\frac{8(\alpha\beta)^{5/2}}{\Delta^2}\left[\frac{e^{-\alpha r}}\alpha+\frac{e^{-\beta r}}\beta-\frac{4(e^{-\alpha r}-e^{-\beta r})}{\Delta\,r}\right].$$

For $\beta>\alpha$ the terms in $e^{-\beta r}$ die out first. With $q=a_A/a_D$ we have $4\alpha/(\Delta r)=4q^2a_D/[(1-q^2)r]$, and the rate $W_0S^2$ becomes

$$W(r)\simeq w_{\max}e^{-2r/a_D}\left[1-\frac{4q^2}{1-q^2}\frac{a_D}r\right]^2,\qquad w_{\max}=\frac{64q^3}{(1-q^2)^4}W_0 .$$

The usual exponential law drops the square bracket. Here $q=0.2443$ and $w_{\max}=1.52\times10^9\ \mathrm{s^{-1}}$. This exceeds $W_0$ because it is the tail extrapolated to $r=0$, not a rate that occurs there. At $r=2a_D$ the squared bracket is 0.76, so the exponential law overestimates the rate; part (g) gives the consequences.

## Second half: nonexponential decay and red shift

From the first half we need the following. A pair at distance $r$ emits at $h\nu=E_\infty+C/r$, with $E_\infty=E_g-E_d-E_a=2.6831$ eV and $C=160.0$ meV nm. It recombines at the rate $W(r)=w_{\max}e^{-2r/a_D}$, with $w_{\max}=1.52\times10^9\ \mathrm{s^{-1}}$ and donor radius $a_D=2.977$ nm. The acceptor radius is $a_A=0.727$ nm, and the donor energy is $E_d=C/(2a_D)=26.9$ meV.

The acceptors are placed at random with density $N=10^{17}\ \mathrm{cm^{-3}}=10^{-4}\ \mathrm{nm^{-3}}$. The donors are far fewer, $N_D=10^{15}\ \mathrm{cm^{-3}}$. All impurities are neutral at $t=0$, there is no further excitation, and carriers leave their sites only by pair recombination. This is the Thomas-Hopfield-Augustyniak model for a minority of donors.

### (d) What fraction of the donor electrons survives to time $t$, and why is the decay not exponential?

This part has established the photon energy of a distant pair, the distances the lattice allows, and the dependence of the recombination rate on distance. What remains is to answer question (d) on the nonexponential decay, then to find its long-time form and the red shift of the peak, and to assess the neglected effects.

Numerical values quoted here were computed with a short program.
